**Layer fields of a superlattice from a double box average**

The program tests that box averages with the two cell periods `a` and `b` turn the oscillating potential `V(z)` of an A/B superlattice into straight lines inside the layers, with fields `E = (mean P - P_layer)/eps0`. Here `P` is the total cell polarization, and `L_A` and `L_B` are the layer thicknesses. The potential comes from a model density of Gaussian charge sheets and a Fourier solution of the Poisson equation. The program asserts that the fitted fields agree with the dipole result, that the Fourier filter agrees with direct integration, and that the leftover ripple follows the derived factors. It also asserts the least-squares weight and ripple bound, the interface charge, the closure relation, and the fields' independence of a local exchange potential. The output shows recovered fields of -1.1012 and 1.1576 MV/cm beneath a potential that swings by 6.52 V. Further lines give the effects of omitted filters, interface relaxation, reversed domains and carriers.

## Program and output

```python
# Result under test: two successive box averages, with widths equal to the
# lattice-plane periods a and b of the two components, turn the oscillating
# potential V(z) of an A/B superlattice into straight lines inside the layers.
# The fitted fields E = -dV/dz must equal (mean P - P_layer)/eps0.
# Symbols: P total cell polarization, L_A and L_B layer thicknesses, L = L_A + L_B,
# guard = extra distance kept from an interface because charge sheets have width.
# The charge density is a model made of neutral pairs of Gaussian sheets.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.integrate import trapezoid

eps0, e = const.epsilon_0, const.e
nm, MVcm, uC = 1e-9, 1e8, 1e-2
a, b = 0.41 * nm, 0.39 * nm
cells_A = cells_B = 12
L_A, L_B = cells_A * a, cells_B * b
L = L_A + L_B
P_A, P_B = 35.2 * uC, 35.0 * uC
in_plane = 0.39 * nm
q1, q2 = 2 * e / in_plane**2, 4 * e / in_plane**2
core_width, neg_width_A, neg_width_B = 0.030 * nm, 0.050 * nm, 0.045 * nm
guard = 0.20 * nm
N = 2048
h = L / N
z = np.arange(N) * h
k = 2 * np.pi * np.fft.rfftfreq(N, h)


def gaussian(centre, width):
    d = (z - centre + L / 2) % L - L / 2
    return np.exp(-d**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)


def charge_density(pol_A, pol_B):
    """Total charge density and magnitude of its negative part."""
    cells = [((i + 0.5) * a, a, P, neg_width_A) for i, P in enumerate(pol_A)]
    cells += [(L_A + (i + 0.5) * b, b, P, neg_width_B) for i, P in enumerate(pol_B)]
    rho, negative = np.zeros(N), np.zeros(N)
    for centre, period, P, neg_width in cells:
        shift = P * period / (q1 + q2)
        for q, place in ((q1, -0.25), (q2, 0.25)):
            plane = centre + place * period
            minus = q * gaussian(plane - shift / 2, neg_width)
            rho += q * gaussian(plane + shift / 2, core_width) - minus
            negative += minus
    return rho, negative


def solve_poisson(rho):
    r = np.fft.rfft(rho)
    v = np.zeros_like(r)
    v[1:] = r[1:] / (eps0 * k[1:]**2)
    return np.fft.irfft(v, N)


def box(f, *widths):
    """Successive box averages, done in Fourier space."""
    g = np.fft.rfft(f)
    for w in widths:
        g = g * np.sinc(k * w / (2 * np.pi))
    return np.fft.irfft(g, N)


def slope(x, f):
    xc = x - x.mean()
    return np.sum(xc * f) / np.sum(xc**2)


def fit(f, start, end, margin):
    """Field, line value at the layer centre, largest residual, window length."""
    m = (z > start + margin) & (z < end - margin)
    x, y = z[m], f[m]
    s = slope(x, y)
    line = y.mean() + s * (x - x.mean())
    middle = y.mean() + s * ((start + end) / 2 - x.mean())
    return -s, middle, np.max(np.abs(y - line)), x[-1] - x[0]


def harmonic(f, centre, period, field, order=1, periods=7):
    """Complex ripple harmonic after removal of the layer's straight line."""
    x = (np.arange(periods * 64) / 64 - periods / 2) * period
    y = CubicSpline(z, f)(centre + x) + field * x
    return np.mean(y * np.exp(-2j * np.pi * order * x / period))


margin = (a + b) / 2 + guard
uniform_A, uniform_B = np.full(cells_A, P_A), np.full(cells_B, P_B)
rho, negative = charge_density(uniform_A, uniform_B)
V = solve_poisson(rho)
V2 = box(V, a, b)

# Fourier filter against direct integration over boxes in real space
direct = V.copy()
for w in (a, b):
    z3 = np.arange(-N, 2 * N) * h
    F = CubicSpline(z3, np.tile(direct, 3)).antiderivative()
    direct = (F(z + w / 2) - F(z - w / 2)) / w
filter_gap = np.max(np.abs(direct - V2))
assert filter_gap < 1e-5

# Recovered fields against the dipole-sheet result
E_A, mid_A, res_A, W_A = fit(V2, 0, L_A, margin)
E_B, mid_B, res_B, W_B = fit(V2, L_A, L, margin)
P_mean = (L_A * P_A + L_B * P_B) / L
E_A_dip, E_B_dip = (P_mean - P_A) / eps0, (P_mean - P_B) / eps0
assert abs(E_A / E_A_dip - 1) < 1e-6 and abs(E_B / E_B_dip - 1) < 1e-6
assert max(res_A, res_B) < 1e-6

# Without excluded interface zones the averaged potential is not a line
E_A_whole, _, res_whole, _ = fit(V2, 0, L_A, 0)
assert res_whole > 1000 * res_A

# Interface charge and line-up steps at the two interfaces
part = (z >= L_A / 2) & (z <= L_A + L_B / 2)
interface_charge = trapezoid(box(rho, a, b)[part], z[part])
assert abs(interface_charge / (P_A - P_B) - 1) < 1e-5
assert abs(eps0 * (E_B - E_A) / interface_charge - 1) < 1e-5
step_AB = (mid_B + E_B * L_B / 2) - (mid_A - E_A * L_A / 2)
step_BA = (mid_A + E_A * L_A / 2) - (mid_B - E_B * L_B / 2)
assert abs(step_AB + step_BA) < 1e-6 and abs(step_AB) > 1e-3

# One box only: ripple left in layer B
centre_A, centre_B = L_A / 2, L_A + L_B / 2
V1 = box(V, a)
raw_B = harmonic(V, centre_B, b, E_B)
left_B = harmonic(V1, centre_B, b, E_B) / raw_B
assert abs(left_B - np.sinc(a / b)) < 1e-4
E_B_single, _, res_single, _ = fit(V1, L_A, L, margin)

# Both widths wrong by two percent: product of two small factors in layer A
V_wrong = box(V, 1.02 * a, 1.02 * b)
raw_A = harmonic(V, centre_A, a, E_A)
left_A = harmonic(V_wrong, centre_A, a, E_A) / raw_A
product = np.sinc(1.02) * np.sinc(1.02 * b / a)
assert abs(left_A / product - 1) < 0.01
E_A_wrong = fit(V_wrong, 0, L_A, margin)[0]

# Least-squares slope as a weighted mean of the local slope, across an interface
x = np.linspace(centre_A, centre_B, 20001)
spline = CubicSpline(z, V2)
W = x[-1] - x[0]
xc = x - x.mean()
local = spline(x, 1)
weighted = trapezoid(6 / W**3 * (W**2 / 4 - xc**2) * local, x)
assert abs(weighted - slope(x, spline(x))) < 1e-3 * np.max(np.abs(local))


# Largest slope error from a ripple: scan of phases, then the raw potential
def ripple_bound(amplitude, wave_number, window):
    kw = wave_number * window
    return 12 * amplitude / (wave_number * window**2) * np.sqrt(1 + 4 / kw**2)


k_A = 2 * np.pi / a
for window in np.linspace(0.8, 1.2, 41) * W_A:
    t = np.linspace(-window / 2, window / 2, 4001)
    worst = max(abs(slope(t, np.sin(k_A * t + p))) for p in np.linspace(0, np.pi, 13))
    assert worst <= 1.01 * ripple_bound(1.0, k_A, window)
E_A_raw = fit(V, 0, L_A, margin)[0]
bound_raw = sum(ripple_bound(2 * abs(harmonic(V, centre_A, a, E_A, m)), m * k_A, W_A)
                for m in range(1, 9))
assert abs(E_A_raw - E_A) <= 1.02 * bound_raw

# A local exchange potential of the negative charge must not change the fields
exchange = e / (4 * np.pi * eps0) * (3 * negative / (e * np.pi))**(1 / 3)
V2x = box(V + exchange, a, b)
E_A_x, mid_A_x, _, _ = fit(V2x, 0, L_A, margin)
E_B_x = fit(V2x, L_A, L, margin)[0]
assert abs(E_A_x / E_A - 1) < 1e-4 and abs(E_B_x / E_B - 1) < 1e-4
assert abs(mid_A_x - mid_A) > 0.1

# Polarization relaxation near the interfaces of layer A
dP, decay = -0.2 * uC, 0.2 * nm
d = (np.arange(cells_A) + 0.5) * a
relaxed = P_A + dP * (np.exp(-d / decay) + np.exp(-(L_A - d) / decay))
V2r = box(solve_poisson(charge_density(relaxed, uniform_B)[0]), a, b)
mean_r = (a * relaxed.sum() + L_B * P_B) / L
E_A_deep = (mean_r - P_A) / eps0
wide = margin + 0.4 * nm
E_A_base, E_A_wide = fit(V2r, 0, L_A, margin)[0], fit(V2r, 0, L_A, wide)[0]
E_B_wide = fit(V2r, L_A, L, wide)[0]
assert abs(E_A_wide - E_A_deep) < abs(E_A_base - E_A_deep)
excess = a * np.sum(relaxed - P_A) / eps0
closure = E_A_wide * L_A + E_B_wide * L_B
assert abs(closure / excess - 1) < 0.03

# Reversed domains on a tenth of the area: only the area average is recovered
reverse = charge_density(-uniform_A, -uniform_B)[0]
E_A_domains = fit(box(solve_poisson(0.9 * rho + 0.1 * reverse), a, b), 0, L_A, margin)[0]
assert abs(E_A_domains / (0.8 * E_A_dip) - 1) < 1e-5

# Size of electronic effects left out (rough gap, permittivity and doping)
gap_eV, eps_r, doping, T = 3.0, 100.0, 1e24, 300.0
drop = abs(E_A) * L_A
gap_left = gap_eV - drop
carrier_field = e * doping * L_A / (eps0 * eps_r)
tunnel_length = gap_eV / abs(E_A)
states = 2 * (2 * np.pi * const.m_e * const.k * T / const.h**2)**1.5
thermal = states * np.exp(-gap_left * e / (2 * const.k * T))
assert gap_left > 0 and tunnel_length > L_A

print(f"periods a, b: {a/nm:.2f}, {b/nm:.2f} nm; cells per layer: {cells_A}, {cells_B}")
print(f"layer thicknesses L_A, L_B: {L_A/nm:.2f}, {L_B/nm:.2f} nm; L = {L/nm:.2f} nm")
print(f"polarizations P_A, P_B: {P_A/uC:.1f}, {P_B/uC:.1f} uC/cm2")
print(f"mean polarization: {P_mean/uC:.4f} uC/cm2")
print(f"sheet charges in a cell: {q1/uC:.1f}, {q2/uC:.1f} uC/cm2")
print(f"sheet widths core, negative A, negative B: {core_width/nm:.3f}, "
      f"{neg_width_A/nm:.3f}, {neg_width_B/nm:.3f} nm")
print(f"relative shift of the charges in A: {P_A*a/(q1+q2)/nm:.4f} nm")
print(f"grid points: {N}; spacing {h/nm:.5f} nm; a/spacing = {a/h:.2f}")
print(f"guard: {guard/nm:.2f} nm; excluded at each interface: {margin/nm:.2f} nm")
print(f"fit windows A, B: {W_A/nm:.2f}, {W_B/nm:.2f} nm")
print(f"peak-to-peak raw potential: {np.ptp(V):.2f} V")
print(f"first-harmonic ripple amplitude A, B: {2*abs(raw_A):.3f}, {2*abs(raw_B):.3f} V")
print(f"Fourier filter minus direct integration, largest: {filter_gap:.1e} V")
print(f"recovered fields E_A, E_B: {E_A/MVcm:.4f}, {E_B/MVcm:.4f} MV/cm")
print(f"dipole-sheet fields E_A, E_B: {E_A_dip/MVcm:.4f}, {E_B_dip/MVcm:.4f} MV/cm")
print(f"recovered fields in SI: {E_A:.4e}, {E_B:.4e} V/m")
print(f"largest residual in windows A, B: {res_A:.1e}, {res_B:.1e} V")
print(f"whole-layer fit of A: {E_A_whole/MVcm:.4f} MV/cm; residual {res_whole:.3f} V")
print(f"averaged interface charge: {interface_charge/uC:.4f} uC/cm2")
print(f"line-up steps A to B, B to A: {step_AB:.4f}, {step_BA:.4f} V")
print(f"fit of raw potential in A: {E_A_raw/MVcm:.4f} MV/cm")
print(f"its error and ripple bound: {(E_A_raw-E_A)/MVcm:.4f}, {bound_raw/MVcm:.4f} MV/cm")
print(f"box a only, ripple factor in B: measured {left_B.real:.5f}, "
      f"formula {np.sinc(a/b):.5f}")
print(f"box a only, E_B: {E_B_single/MVcm:.4f} MV/cm; residual {res_single:.4f} V")
print(f"widths 2 percent wrong, factor in A: measured {left_A.real:.3e}, "
      f"formula {product:.3e}")
print(f"widths 2 percent wrong, E_A: {E_A_wrong/MVcm:.5f} MV/cm")
print(f"with local exchange, E_A, E_B: {E_A_x/MVcm:.4f}, {E_B_x/MVcm:.4f} MV/cm")
print(f"shift of the A line by local exchange: {mid_A_x-mid_A:.3f} V")
print(f"interface relaxation: {dP/uC:.1f} uC/cm2, decay length {decay/nm:.1f} nm")
print(f"relaxed case, deep field in A: {E_A_deep/MVcm:.4f} MV/cm")
print(f"relaxed case, fit excluding {margin/nm:.2f} nm: {E_A_base/MVcm:.4f} MV/cm")
print(f"relaxed case, fit excluding {wide/nm:.2f} nm: {E_A_wide/MVcm:.4f} MV/cm")
print(f"relaxed case, E_A L_A + E_B L_B: {closure:.4f} V; from dipoles {excess:.4f} V")
print(f"ten percent reversed area, E_A: {E_A_domains/MVcm:.4f} MV/cm")
print(f"potential drop across A: {drop:.3f} V; rough gap {gap_eV:.1f} eV")
print(f"gap left after the drop, band offsets ignored: {gap_left:.2f} eV")
print(f"length for interband tunnelling: {tunnel_length/nm:.1f} nm")
print(f"assumed carriers: {doping*1e-6:.0e} cm^-3; relative permittivity {eps_r:.0f}")
print(f"field change across A from these carriers: {carrier_field/MVcm:.4f} MV/cm")
print(f"thermal carriers at {T:.0f} K, free-electron mass: {thermal*1e-6:.1e} cm^-3")
print("done: every assertion held")
```

Output:

```
periods a, b: 0.41, 0.39 nm; cells per layer: 12, 12
layer thicknesses L_A, L_B: 4.92, 4.68 nm; L = 9.60 nm
polarizations P_A, P_B: 35.2, 35.0 uC/cm2
mean polarization: 35.1025 uC/cm2
sheet charges in a cell: 210.7, 421.3 uC/cm2
sheet widths core, negative A, negative B: 0.030, 0.050, 0.045 nm
relative shift of the charges in A: 0.0228 nm
grid points: 2048; spacing 0.00469 nm; a/spacing = 87.47
guard: 0.20 nm; excluded at each interface: 0.60 nm
fit windows A, B: 3.71, 3.47 nm
peak-to-peak raw potential: 6.52 V
first-harmonic ripple amplitude A, B: 1.602, 1.461 V
Fourier filter minus direct integration, largest: 1.2e-08 V
recovered fields E_A, E_B: -1.1012, 1.1576 MV/cm
dipole-sheet fields E_A, E_B: -1.1012, 1.1576 MV/cm
recovered fields in SI: -1.1012e+08, 1.1576e+08 V/m
largest residual in windows A, B: 1.5e-12, 1.1e-12 V
whole-layer fit of A: -1.1314 MV/cm; residual 0.161 V
averaged interface charge: 0.2000 uC/cm2
line-up steps A to B, B to A: -0.2897, 0.2897 V
fit of raw potential in A: -0.9965 MV/cm
its error and ripple bound: 0.1047, 1.4627 MV/cm
box a only, ripple factor in B: measured -0.04857, formula -0.04857
box a only, E_B: 1.1275 MV/cm; residual 0.1389 V
widths 2 percent wrong, factor in A: measured -6.001e-04, formula -6.001e-04
widths 2 percent wrong, E_A: -1.10124 MV/cm
with local exchange, E_A, E_B: -1.1012, 1.1576 MV/cm
shift of the A line by local exchange: 6.279 V
interface relaxation: -0.2 uC/cm2, decay length 0.2 nm
relaxed case, deep field in A: -1.1806 MV/cm
relaxed case, fit excluding 0.60 nm: -1.1751 MV/cm
relaxed case, fit excluding 1.00 nm: -1.1795 MV/cm
relaxed case, E_A L_A + E_B L_B: -0.0757 V; from dipoles -0.0763 V
ten percent reversed area, E_A: -0.8809 MV/cm
potential drop across A: 0.542 V; rough gap 3.0 eV
gap left after the drop, band offsets ignored: 2.46 eV
length for interband tunnelling: 27.2 nm
assumed carriers: 1e+18 cm^-3; relative permittivity 100
field change across A from these carriers: 0.0089 MV/cm
thermal carriers at 300 K, free-electron mass: 5.6e-02 cm^-3
done: every assertion held
```
